# Electron density at an undoped AlGaN/GaN interface in the surface-donor model, part 2

An undoped, coherent Al$_x$Ga$_{1-x}$N layer of thickness $t$ lies on thick, relaxed, undoped GaN, with $[0001]$ pointing out of the free surface. Depth $z$ runs from the surface, $z=0$, through the interface, $z=t$, into the GaN. The conduction-band edge $E_C$ steps down by $\Delta E_C$ on entering GaN; $t^-$ and $t^+$ denote the alloy and GaN sides. The alloy permittivity is $\varepsilon=\varepsilon_r\varepsilon_0$, $q>0$ is the elementary charge, $m$ the electron mass and $E_F$ the Fermi level.

The surface has $N_D$ donors per area at energy $E_d=E_C(0)-E_D$, neutral when filled and $+q$ when empty; $N_D^+$ are empty. The interface electrons have sheet density $n_s$. The assumptions are:

- (a) there is no bulk charge, and the field vanishes outside the crystal and deep in the GaN;
- (b) the bound charges $P_{\rm GaN}$ on the surface and $-P_{\rm GaN}$ on the back face are neutralised by charges independent of $t$;
- (c) the temperature is zero and $N_D$ exceeds any electron density that occurs;
- (d) the electrons form a sheet of zero thickness at the interface, with $E_F=E_C(t^+)$.

Bound charges $-\sigma$ at $z=0$ and $+\sigma$ at $z=t$ remain. The field component along $z$ is $\mathcal E$, with $dE_C/dz=q\mathcal E$, and $F=-\mathcal E$ in the barrier. Neutrality gives $N_D^+=n_s$. With the electrons in a sheet at the interface,
$$E_d-E_C(t^+)=qFt+\Delta E_C-E_D=\frac{q(\sigma-qn_s)t}{\varepsilon}-W,\qquad W\equiv E_D-\Delta E_C. \tag{1}$$
Under (a) to (d), electrons first appear at thickness $t_c$:
$$t_c=\frac{\varepsilon\,(E_D-\Delta E_C)}{q\sigma}, \tag{2}$$
$$n_s=\frac{\sigma}{q}\left(1-\frac{t_c}{t}\right)\quad(t>t_c),\qquad n_s=0\quad(t\le t_c). \tag{3}$$

The example has $x=0.34$, $E_D=1.65$ eV, $\Delta E_C=0.5093$ eV, $W=1.1407$ eV, alloy gap $4.1276$ eV, $\varepsilon_r=10$, $m=0.2\,m_e$, $\sigma/q=1.9153\times10^{13}$ cm⁻², $q\sigma/\varepsilon=0.3466$ eV/nm, $t_c=3.291$ nm and $P_{\rm GaN}=-0.029$ C/m². The material inputs are rough.

It remains to find what becomes of (2) and (3) when (b), (c) and (d) are relaxed.

### The balance without (c) and (d)

Let the electrons have a volume density $n(z)$ with $\int n\,dz=n_s$, part of which may penetrate the barrier. Define the surface barrier $\phi_s=E_C(0)-E_F$ and the Fermi level above the GaN edge at the interface, $\Delta=E_F-E_C(t^+)$. Neutrality still gives $N_D^+=n_s$. Integrating Gauss's law inward from the surface,
$$\varepsilon\mathcal E(z)=-\sigma+qn_s-q\int_0^z n(z')\,dz' \qquad(0<z<t).$$
Since $dE_C/dz=q\mathcal E$, the drop is $-q\int_0^t\mathcal E\,dz$. Exchanging the order of integration, $\int_0^t dz\int_0^z n(z')\,dz'=\int_0^t n(z')(t-z')\,dz'$, so
$$E_C(0)-E_C(t^-)=\frac{q}{\varepsilon}\left[(\sigma-qn_s)t+q\int_0^t n(z)(t-z)\,dz\right].$$
By the definitions, the left side is $(\phi_s+E_F)-(E_F-\Delta+\Delta E_C)=\phi_s+\Delta-\Delta E_C$. Multiplying by $\varepsilon/(q^2t)$ and solving,
$$n_s=\frac{\sigma}{q}-\frac{\varepsilon(\phi_s-\Delta E_C+\Delta)}{q^2t}+n_{\rm pen},\qquad n_{\rm pen}=\frac1t\int_0^t n(z)(t-z)\,dz. \tag{4}$$
This holds for any mean-field electron density under (a) and (b). The permittivity of GaN, the mass and the temperature enter only through $\Delta$, $\phi_s$ and $n_{\rm pen}$.

With Fermi occupation and a degeneracy factor of 1, a donor is empty with probability $1/(1+e^{(E_F-E_d)/kT})$. Since $E_F-E_d=E_D-\phi_s$, we have $N_D/N_D^+-1=e^{(E_D-\phi_s)/kT}$, and
$$\phi_s=E_D+kT\ln\frac{N_D^+}{N_D-N_D^+}. \tag{5}$$
Pinning at $E_D$ is exact at half ionisation or as $T\to0$, and is otherwise good to a few $kT$ unless the level is nearly full or nearly empty.

Equation (3) can be written $n_{(3)}=\sigma/q-\varepsilon W/(q^2t)$. Subtracting (4),
$$n_{(3)}-n_s=\frac{\varepsilon\,\delta}{q^2t}-n_{\rm pen},\qquad \delta=\Delta+\phi_s-E_D .$$
Dividing the first term by $n_{(3)}=(\sigma/q)(t-t_c)/t$ and using $\varepsilon/(q\sigma)=t_c/W$, the error relative to $n_{(3)}$, with penetration neglected, is
$$\frac{\delta}{W}\,\frac{t_c}{t-t_c}. \tag{6}$$
The density law is accurate when $|\delta|\ll W(t-t_c)/t_c$. It is therefore an approximation, and for a given $\delta$ it is worst near threshold.

### The onset

At zero temperature $\Delta$ itself tends to zero near threshold, and its rate fixes the shape of the onset. Take $T=0$, the Hartree approximation, thick GaN of permittivity $\varepsilon_c$, and one subband with wavefunction $\psi(y)$, $y=z-t$. The potential energy measured from the interface is
$$V(y)=\frac{q^2n_s}{\varepsilon_c}\int_0^\infty\min(y,y')\,\psi^2(y')\,dy' ,$$
because this has $V(0)=0$, $V'=(q^2n_s/\varepsilon_c)\int_y^\infty\psi^2\,dy'$, which vanishes at depth, and $V''=-q^2n_s\psi^2/\varepsilon_c$, as Poisson's equation requires. Put $y=\ell\xi$. The kinetic term scales as $\hbar^2/2m\ell^2$ and $V$ as $q^2n_s\ell/\varepsilon_c$. The choice $\ell^3=\hbar^2\varepsilon_c/(2mq^2n_s)$ makes the two scales equal and leaves an equation without parameters, provided the barrier acts as a hard wall, which it does increasingly well as $\ell$ grows and the energies shrink against $\Delta E_C$. Hence the subband energy is $E_0=c\,\hbar^2/2m\ell^2\propto n_s^{2/3}$, with $c>0$ because $V\ge0$. The two-dimensional density of states, from two spins and $d^2k/(2\pi)^2$ with energy $\hbar^2k^2/2m$, is $D=m/\pi\hbar^2$, so $\Delta=E_0+n_s/D$. Numerically $c\approx2.0$, while $V(\infty)\approx2.25$ in the same unit, so the level is bound and the next available states are those of the continuum above $V(\infty)$. The distance $V(\infty)-E_0$ also scales as $n_s^{2/3}$ and exceeds $n_s/D$ below about $6\times10^{11}$ cm⁻² for the present parameters, which justifies one subband there. Equation (4) with $\phi_s=E_D$ and no penetration reads
$$n_s+\frac{\varepsilon\Delta(n_s)}{q^2t}=\frac{\sigma}{q}\,\frac{t-t_c}{t}.$$
Both terms on the left vanish with $n_s$, so the threshold (2) survives without (d). The $n_s^{2/3}$ term dominates at small density, so $n_s\propto(t-t_c)^{3/2}$ in place of the linear onset of (3). This is an asymptotic law with a narrow range: the local exponent is about $1.4$ at $0.003$ nm above $t_c$ and $1.3$ at $0.1$ nm, less than one monolayer, and at the lowest of these densities the exchange energy is comparable with $E_0$. At room temperature the onset is hidden by the thermal tail treated below; with $N_D=10^{14}$ cm⁻² the density at $t_c$ is already about $10^{12}$ cm⁻², $\delta$ is negative, and (3) is too low there. Both statements belong to the Hartree approximation. Exchange and correlation, which matter most at low density, are outside it.

### Self-consistent numbers

To obtain $\Delta$ at realistic density, the effective-mass Schrödinger equation and Poisson's equation were solved together in the Hartree approximation. The method is finite differences with a step of $0.05$ nm. The Schrödinger equation contains the band step $\Delta E_C$ and one mass $0.2\,m_e$ in both layers, with hard walls at the back of a GaN slab of thickness $L=30$ nm and $3$ nm inside the barrier ($0.2$ nm below the surface for thinner layers). A deeper wall raises $n_{\rm pen}$ by a few percent and leaves $n_s$ unchanged to about one part in $10^4$. Subband $j$ holds $DkT\ln(1+e^{(E_F-E_j)/kT})$ electrons, with $D=8.355\times10^{13}$ cm⁻²/eV. Poisson's equation has the sheets $\mp\sigma$, donors with Fermi occupation and zero field at both ends, and is solved by Newton iteration until potential and density agree. The chosen model parameters are $N_D=10^{14}$ cm⁻² and $T=300$ K, $kT=0.02585$ eV, with $\varepsilon_r=10$ in both layers. The density so found is $n_{SP}$, and $E_0$ is measured from $E_C(t^+)$.

| $t$ (nm) | $n_{SP}$ ($10^{13}$ cm⁻²) | $n_{(3)}/n_{SP}-1$ | $n_{\rm pen}$ ($10^{10}$ cm⁻²) |
|---|---|---|---|
| 5 | 0.493 | 33% | 0.7 |
| 10 | 1.105 | 16% | 2.3 |
| 20 | 1.488 | 7.5% | 2.6 |
| 30 | 1.626 | 4.8% | 2.3 |

| $t$ (nm) | $\Delta$ (eV) | $E_0$ (eV) | $\phi_s$ (eV) |
|---|---|---|---|
| 5 | 0.224 | 0.180 | 1.574 |
| 10 | 0.383 | 0.271 | 1.596 |
| 20 | 0.459 | 0.308 | 1.605 |
| 30 | 0.483 | 0.319 | 1.608 |

Halving the step, or lengthening the slab to 45 nm, changes $n_{SP}$ at 20 nm from $1.4884$ to $1.4885\times10^{13}$ cm⁻².

The row at 20 nm shows how the terms combine. Equation (5) gives $\phi_s=1.65+0.02585\ln(0.14884/0.85116)=1.6049$ eV. The energy in (4) is $1.6049-0.5093+0.4587=1.5543$ eV. Writing $\varepsilon/q^2=(\sigma/q)/(q\sigma/\varepsilon)$, the second term of (4) is $1.9153\times1.5543/(0.3466\times20)=0.4295$ in units of $10^{13}$ cm⁻², and
$$n_s=1.9153-0.4295+0.0026=1.4884 .$$
Confinement and filling contribute $+0.459$ eV to $\delta$ and imperfect pinning $-0.045$ eV. The penetration term $n_{\rm pen}$ is a few parts in a thousand of $n_s$ or less. It is not the number of electrons in the barrier, which is larger, because (4) weights each of them by its distance from the interface divided by $t$. In all four rows $\delta$ is positive and (3) is too high. The quantity that (d) sets to zero is not small against $W=1.14$ eV. At 20 nm the law is saved by the factor $t_c/(t-t_c)$ in (6). At 30 nm $\Delta=0.48$ eV is close to $\Delta E_C=0.51$ eV, so the Fermi level lies just under the alloy band edge at the interface. With one mass in both layers, penetration is governed by the subband energies and not by the in-plane kinetic energy. The lowest subband, at $E_0=0.32$ eV, is still well below $\Delta E_C$, and it holds about $D(\Delta-E_0)=1.37\times10^{13}$ cm⁻², or 84% of the electrons. Larger values of $\sigma$ were not computed.

The limit in which (3) becomes exact can be approached by multiplying $t$ and $W$ by a common factor $k$. The limit is formal: at $k=4$ and $8$ the donor depth exceeds the alloy gap, which only a model without a valence band allows. This leaves $t_c/t$ and $n_{(3)}$ unchanged, while the error $\varepsilon\delta/(q^2t)$ falls as $1/k$ to leading order, since $\delta$ tends to a constant as $n_s\to n_{(3)}$. Starting from 10 nm, where $n_{(3)}=1.2849$, the self-consistent densities at $k=1,4,8$ are $1.1054$, $1.2360$, $1.2601$, all in $10^{13}$ cm⁻². If $n(k)=n_\infty-a/k$, then $2n(8)-n(4)=n_\infty$, here $2(1.2601)-1.2360=1.2842$. With the GaN permittivity set artificially to 7, the densities are $1.0801$, $1.2290$, $1.2565$, and the extrapolation is again $1.284$. The GaN permittivity changes the correction and leaves the limit alone, as (4) implies.

### Below threshold at finite temperature

For $t<t_c$ and $n_s$ small enough that the bands in the GaN stay flat and the barrier field is unscreened, both occupations are of Boltzmann form:
$$N_D^+=N_D\,e^{(E_d-E_F)/kT},\qquad n_s=Z\,e^{(E_F-E_C(t^+))/kT},\qquad Z=DkT\sum_{j\ge1}e^{-\hbar^2\pi^2j^2/(2mL^2kT)} ,$$
where the sum runs over the levels of a hard-walled slab. In the product $E_F$ cancels. From (1) and (2), $E_d-E_C(t^+)=-q\sigma(t_c-t)/\varepsilon$, and with $N_D^+=n_s$,
$$n_s^2=N_DZ\exp\left[-\frac{q\sigma(t_c-t)}{\varepsilon kT}\right]. \tag{7}$$
With $\varepsilon kT/(q\sigma)=0.02585/0.3466=0.0746$ nm, the density falls by a factor $e$ for each $2\times0.0746=0.149$ nm below threshold. The prefactor is large: extended to $t=t_c$, (7) would give $\sqrt{N_DZ}$, which with the $Z$ found below is $2.4\times10^{13}$ cm⁻², more than $\sigma/q$, so (7) fails before $t_c$ is reached. The tail therefore extends over many such lengths; (7) gives $10^{10}$ cm⁻² at $0.0746\ln(5.65\times10^{6})=1.16$ nm below $t_c$. Closer to $t_c$ the electrons begin to bend the GaN bands, and (7) overestimates the density. The prefactor depends on $L$ through $Z$, because these electrons are spread through the slab and are not yet a confined gas. Direct summation gives $Z=5.65\times10^{12}$ cm⁻² for 30 nm. Inverting (7), $t_c=t+0.0746\ {\rm nm}\times\ln(N_DZ/n_s^2)$. The self-consistent density at $t=1.791$ nm is $1.029\times10^9$ cm⁻², so $t_c=1.791+0.0746\ln(5.34\times10^8)=3.290$ nm. The density $3.62\times10^7$ cm⁻² at $1.291$ nm gives the same value. Unrounded, they lie $0.001$ to $0.002$ nm below (2). A finite barrier lowers the slab levels, which raises the true $Z$ and $n_s$ and so lowers the extracted value. With the levels of the finite barrier used in $Z$, both thicknesses give $3.291$ nm.

### Too few donors

If $N_D$ is clearly smaller than the density that ample donors would supply, practically all donors empty and $n_s\approx N_D$. Under (d) and at zero temperature that density is (3). Confinement makes it lower, so an $N_D$ just below (3) still leaves some donors filled. When nearly all are empty, the following holds. The logarithm in (5) grows without bound, pinning is lost, the field stays at $(\sigma-qN_D)/\varepsilon$, and by (4) $\phi_s$ grows with $t$. For $N_D=5\times10^{12}$ cm⁻² at 20 nm the self-consistent solution has $n_s=5.000\times10^{12}$ cm⁻² and $\phi_s=5.41$ eV. This surface barrier is larger than the alloy gap of $4.13$ eV, which places the valence-band edge at the surface above the Fermi level. The model has no valence band, so this state is not physical. Once $\phi_s$ reaches the gap, valence electrons transfer as well, holes collect at the surface, and $n_s$ rises above $N_D$. Saturation at $N_D$ describes only the range of $t$ in which $\phi_s$ is below the gap. Here $\phi_s$ grows by $0.256$ eV per nm, so that range ends near $20-(5.41-4.13)/0.256\approx15$ nm.

### Assumption (b)

The surface charge $P_{\rm GaN}$ amounts to $|P_{\rm GaN}|/q=1.81\times10^{13}$ cm⁻², nearly as large as $\sigma/q$, so its removal is a real assumption. Suppose the same donors neutralise it, with their electrons residing at the back face. Neutrality above the field-free GaN becomes $N_D^+=n_s+|P_{\rm GaN}|/q$. The net surface charge is $-\sigma-|P_{\rm GaN}|+qN_D^+=-\sigma+qn_s$, as before, so (4) is unchanged. Equation (3) therefore survives above $t_c$ provided $N_D>n_s+|P_{\rm GaN}|/q$, and only the logarithm in (5) differs. At 20 nm the self-consistent density becomes $1.4814\times10^{13}$ cm⁻² against $1.4884\times10^{13}$ cm⁻², lower by $0.5\%$ of the latter. The sign follows from (5) and (4): more ionised donors raise $\phi_s$, and a higher $\phi_s$ lowers $n_s$. Below $t_c$ the picture does change, because the level is already partly empty and pins the Fermi level, so (7), which assumed $N_D^+=n_s\ll N_D$, does not apply.
